Why does the Avrami exponent at the midplane of a film fall from 4 to 3?

Question

I am modelling the isothermal crystallisation of an amorphous Ge₂Sb₂Te₅ film of thickness d = 100 nm on oxidised silicon. I assume a nucleation rate I = 10¹⁸ m⁻³ s⁻¹ per unit amorphous volume and a growth speed u = 1 nm/s. Both are round model parameters, so the results belong to the model.

My premises are these. The film is laterally infinite and fully amorphous at t = 0. Point nuclei appear independently and uniformly in its volume, and I and u are constant. Grains grow isotropically until they meet another grain, the oxide or the free surface. Neither face adds nuclei.

(a) What is the crystallised fraction X(t) of the midplane?
(b) How does the local Avrami exponent n change with time?
(c) What are X and n at 25, 100, 200 and 300 s, and when is half of the midplane crystalline?
(d) What slope does an Avrami plot have between X = 0.1 and X = 0.9? Would a slope near 3 mean that nucleation has stopped?

Answer

(a) The crystallised fraction

Take a point P on the midplane z = 0, with the faces at z = ±d/2. A nucleus born at time τ can reach P by time t if it lies within a distance r = u(t − τ). The slab is convex, so the straight path stays inside it. If another grain blocks that path, the triangle inequality shows that the blocking grain's growth sphere reaches P no later.

We may also let fictitious nuclei appear at rate I in material that is already crystalline. Such a nucleus starts inside an earlier growth sphere and expands at the same speed, so it stays inside and changes nothing. With these included, nucleation is a Poisson process of constant rate throughout the film.

Let Y be the mean number of nuclei able to reach P by time t. P is amorphous if there are none, which has the Poisson probability exp(−Y). All midplane points are equivalent, so the expected area fractions obey the Johnson–Mehl–Avrami–Kolmogorov law

1 − X = exp(−Y).   (1)

Let V(r) be the volume of film within a distance r of P, and put R = ut. Summing over birth times gives

Y = I ∫₀ᵗ V(u(t − τ)) dτ = (I/u) ∫₀ᴿ V(r) dr.   (2)

Slice the sphere into discs of area π(r² − z²). Integrating over |z| ≤ r while the sphere fits, and over |z| ≤ d/2 once the faces cut it, gives

V = 4πr³/3 for r ≤ d/2,
V = π(r²d − d³/12) for r ≥ d/2.

For R ≤ d/2, equation (2) yields

Y = πIu³t⁴/3.   (3)

For R ≥ d/2, the interval from 0 to d/2 contributes πd⁴/48 to the integral. The interval from d/2 to R contributes π(dR³/3 − d³R/12), since this antiderivative vanishes at R = d/2. Hence

Y = (πI/u)(dR³/3 − d³R/12 + d⁴/48).   (4)

The factor I/u has the unit m⁻⁴ and the bracket m⁴, so Y is a pure number.

(b) The exponent

Define the crossover time t₀ = d/(2u), the scaled time x = t/t₀ and Y₀ = πId⁴/(48u). Equations (3) and (4) become

Y = Y₀x⁴ for x ≤ 1,
Y = Y₀(2x³ − 2x + 1) for x ≥ 1.   (5)

An Avrami plot shows ln[−ln(1 − X)] = ln Y against ln t, and n is its local slope, n = (x/Y) dY/dx. Thus n = 4 for x ≤ 1, and for x ≥ 1

n = (6x³ − 2x)/(2x³ − 2x + 1) = 3 + (4x − 3)/(2x³ − 2x + 1).   (6)

This equals 4 at x = 1 and tends to 3 as x → ∞. The fall is monotonic, because

dn/dx = −2(x − 1)(8x² − x − 1)/(2x³ − 2x + 1)²

is negative for x > 1. The leading term at late times is Y = π(Id)u²t³/3, which is what discs of area πu²(t − τ)² give when they nucleate at the rate Id per unit area. The faces have removed one direction of growth, and with it one power of t.

(c) Numbers

t₀ = (100 nm)/(2 × 1 nm/s) = 50 s

Y₀ = π × (10¹⁸ m⁻³ s⁻¹) × (1.00 × 10⁻⁷ m)⁴/(48 × 1.00 × 10⁻⁹ m/s) = 0.00654

Equations (1), (5) and (6) then give:

t = 25 s:  x = 0.500,  Y = 4.09 × 10⁻⁴,  X = 4.09 × 10⁻⁴,  n = 4
t = 100 s:  x = 2,  Y = 0.0851,  X = 0.0816,  n = 3.38
t = 200 s:  x = 4,  Y = 0.792,  X = 0.547,  n = 3.11
t = 300 s:  x = 6,  Y = 2.76,  X = 0.936,  n = 3.05

Half of the midplane is crystalline when Y = ln 2. This exceeds Y₀, so the second branch of (5) applies:

2x³ − 2x + 1 = (ln 2)/Y₀ = 106.

The left side increases for x > 1, so there is one root in that range, x = 3.83. The half-time is xt₀ = 192 s, and there n = 3.12.

In an unbounded body, equation (3) holds at all times and gives the shorter half-time t₀[(ln 2)/Y₀]^(1/4) = 160 s. The film lags at every x > 1, since x⁴ − (2x³ − 2x + 1) = (x − 1)³(x + 1) is positive. Multiplied by Y₀, this difference counts the nuclei that would have reached P from beyond the faces.

(d) The slope

Solving (5) with Y = −ln(1 − X) gives t₁ = 107 s and Y₁ = 0.105 at X = 0.1, and t₂ = 283 s and Y₂ = 2.30 at X = 0.9. The straight line through these two points has the slope

ln(Y₂/Y₁)/ln(t₂/t₁) = 3.16.

It lies closer to 3 than to 4: the stage with n = 4 ends at t₀, when just 0.65 % of the midplane has crystallised.

An unbounded body with a fixed density N of nuclei present at t = 0, and none born later, has Y = 4πNu³t³/3 and therefore slope 3. The model film approaches the same slope while I stays constant, so a slope near 3 does not by itself show that nucleation has stopped.